# Umbrella Sampling and the Weighted Histogram Equations from Maximum Likelihood: verification in Python

```python
"""Weighted histogram equations as the maximum-likelihood solution.

Result under test: for counts n[k,l] (window k, bin l), N[k] = sum_l n[k,l],
and bias factors c[k,l] = exp(-W_k(z_l)/kT), the likelihood is maximal at
    p[l] = sum_k n[k,l] / sum_k N[k] c[k,l] exp(phi[k]),
    exp(-phi[k]) = sum_l c[k,l] p[l],
where p is the unbiased bin probability and phi[k] = f_k/kT is the reduced
free energy of window k relative to the unbiased ensemble.
Energies are in eV, lengths in angstrom, temperatures in K.
The free-energy profile is a model with round parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.special import logsumexp

rng = np.random.default_rng(20)
kB = const.k / const.e
temperature = 500.0
kT = kB * temperature
height, tilt, half_distance, middle = 0.70, 0.20, 0.80, 2.80
z_low, z_high = 1.60, 4.00
spring = 15.0
centres = np.linspace(1.70, 3.90, 23)
samples = 2000
bin_width = 0.02


def profile(z):
    x = (z - middle) / half_distance
    return height * (x**2 - 1)**2 + tilt * x


def binned_model(h, weight=None):
    """Accurate bin integrals of the unbiased and biased densities."""
    nodes, gauss = np.polynomial.legendre.leggauss(8)
    n_bins = int(round((z_high - z_low) / h))
    mid = z_low + h * (np.arange(n_bins) + 0.5)
    z = mid[:, None] + 0.5 * h * nodes
    density = np.exp(-profile(z) / kT) * gauss
    if weight is not None:
        density = density * weight(z)
    p = density.sum(axis=1)
    bias = 0.5 * spring * (z - centres[:, None, None])**2
    biased = (density * np.exp(-bias / kT)).sum(axis=2)
    phi = -np.log(biased.sum(axis=1) / p.sum())
    lnc = -0.5 * spring * (mid - centres[:, None])**2 / kT
    return mid, lnc, p / p.sum(), biased / biased.sum(axis=1)[:, None], phi


def log_likelihood(counts, lnc, lnp):
    """Sum of log probabilities of all samples, from the definition."""
    a = lnc + lnp
    logprob = a - logsumexp(a, axis=1, keepdims=True)
    seen = counts > 0
    return counts[seen] @ logprob[seen]


def solve_wham(counts, lnc, start=None):
    """A few self-consistent sweeps, then damped Newton steps in phi."""
    total, N = counts.sum(axis=0), counts.sum(axis=1)
    used = total > 0
    n, lc = total[used], lnc[:, used]
    phi = np.zeros(len(N)) if start is None else start.copy()

    def parts(trial):
        a = lc + (np.log(N) + trial)[:, None]
        top = a.max(axis=0)
        e = np.exp(a - top)
        s = e.sum(axis=0)
        lnD = top + np.log(s)
        return n @ lnD - N @ trial, e / s, lnD

    for _ in range(10):
        share = parts(phi)[1] @ n
        phi = phi + np.log(N) - np.log(share)
    value, w, lnD = parts(phi)
    for _ in range(200):
        share = w @ n
        gradient = share - N
        if np.abs(gradient).max() < 1e-10 * N.sum():
            break
        hessian = np.diag(share) - (w * n) @ w.T
        step = np.zeros(len(N))
        step[1:] = -np.linalg.solve(hessian[1:, 1:], gradient[1:])
        t = 1.0
        while True:
            new = parts(phi + t * step)
            if new[0] <= value + 1e-12 * abs(value) or t < 1e-8:
                break
            t *= 0.5
        phi = phi + t * step
        value, w, lnD = new
    else:
        raise RuntimeError("Newton iteration did not converge")
    lnp_used = np.log(n) - lnD
    shift = logsumexp(lnp_used)
    lnp = np.full(len(total), -np.inf)
    lnp[used] = lnp_used - shift
    return lnp, phi + shift


def covariance(N, lnc, p, ref):
    """Covariance of ln(p_l/p_ref) from the information matrix."""
    a = lnc + np.log(p)
    prob = np.exp(a - logsumexp(a, axis=1, keepdims=True))
    info = np.diag(N @ prob) - (prob * N[:, None]).T @ prob
    keep = np.arange(len(p)) != ref
    cov = np.zeros_like(info)
    cov[np.ix_(keep, keep)] = np.linalg.inv(info[np.ix_(keep, keep)])
    return cov, prob


# ---- small case: direct maximization of the likelihood ----
small_counts = np.array([[70., 25., 5.], [10., 30., 60.]])
small_c = np.array([[1.0, 0.5, 0.1], [0.1, 0.5, 1.0]])
small_lnp, small_phi = solve_wham(small_counts, np.log(small_c))
direct = minimize(lambda u: -log_likelihood(
    small_counts, np.log(small_c), np.append(u, 0.0)), np.zeros(2))
direct_p = np.exp(np.append(direct.x, 0.0))
direct_p /= direct_p.sum()
small_p = np.exp(small_lnp)
assert np.allclose(direct_p, small_p, atol=1e-4)
assert np.allclose(small_c @ small_p, np.exp(-small_phi), rtol=1e-7)

# An unvisited bin: any positive probability lowers the likelihood.
empty_counts = np.column_stack([small_counts, np.zeros(2)])
empty_lnc = np.log(np.column_stack([small_c, [0.3, 0.3]]))
best = log_likelihood(empty_counts, empty_lnc, np.append(small_lnp, -np.inf))
for trial_p in (1e-5, 1e-3, 1e-1):
    assert log_likelihood(empty_counts, empty_lnc,
                          np.append(small_lnp, np.log(trial_p))) < best

# Disjoint hard-wall windows: relative weight of the blocks is undetermined.
wall = np.array([[0, 0, -np.inf, -np.inf], [-np.inf, -np.inf, 0, 0]])
wall_counts = np.array([[6., 4., 0., 0.], [0., 0., 3., 7.]])
block = np.log(np.array([0.3, 0.2, 0.15, 0.35]))
assert np.isclose(log_likelihood(wall_counts, wall, block),
                  log_likelihood(wall_counts, wall, block + [0, 0, 2, 2]))

# ---- main example ----
x_stationary = np.sort(np.roots([4, 0, -4, tilt / height]).real)
z_chem, z_top, z_phys = middle + half_distance * x_stationary
true_barrier = profile(z_top) - profile(z_phys)
true_reaction = profile(z_chem) - profile(z_phys)
mid, lnc, p_exact, biased, phi_exact = binned_model(bin_width)
chem, top, ref = [int((z - z_low) / bin_width)
                  for z in (z_chem, z_top, z_phys)]
K, M = lnc.shape
N = np.full(K, float(samples))
limit_lnp, limit_phi = solve_wham(N[:, None] * biased, lnc)

# Data obeying the constant-bias-in-bin model return the input distribution.
a = lnc + np.log(p_exact)
model_prob = np.exp(a - logsumexp(a, axis=1, keepdims=True))
back_lnp, _ = solve_wham(N[:, None] * model_prob, lnc)
assert np.abs(back_lnp - np.log(p_exact)).max() < 1e-5

counts = np.array([rng.multinomial(samples, q / q.sum())
                   for q in biased]).astype(float)
lnp, phi = solve_wham(counts, lnc)
used = np.isfinite(lnp)
ref_used = int(used[:ref].sum())
cov, window_prob = covariance(N, lnc[:, used], np.exp(lnp[used]), ref_used)
sd = np.full(M, np.nan)
sd[used] = np.sqrt(np.diag(cov))
slope = np.exp(lnp[used]) - window_prob
phi_sd = np.sqrt(np.einsum('kl,lm,km->k', slope, cov, slope))

# Recovered profile and window free energies lie within five standard errors
# of their large-data limits.
good = (counts.sum(axis=0) >= 50) & (np.arange(M) != ref)
deviation = (lnp - lnp[ref])[good] - (limit_lnp - limit_lnp[ref])[good]
assert np.abs(deviation / sd[good]).max() < 5
assert np.abs((phi - limit_phi) / phi_sd).max() < 5
assert kT * np.abs(limit_phi - phi_exact).max() < 0.005

# No random displacement of the solution raises the likelihood.
best = log_likelihood(counts[:, used], lnc[:, used], lnp[used])
for _ in range(100):
    move = 0.05 * rng.standard_normal(used.sum())
    assert log_likelihood(counts[:, used], lnc[:, used],
                          lnp[used] + move) < best

# Self-consistent sweeps: likelihood never falls, same solution is reached.
c_used, n_used = np.exp(lnc[:, used]), counts.sum(axis=0)[used]
sweep_phi, history, sweeps = np.zeros(K), [], 0
while sweeps < 100000:
    sweep_p = n_used / ((N * np.exp(sweep_phi)) @ c_used)
    if sweeps < 300:
        history.append(log_likelihood(counts[:, used], lnc[:, used],
                                      np.log(sweep_p)))
    sweep_phi = -np.log(c_used @ sweep_p)
    sweeps += 1
    gap = (sweep_phi - sweep_phi[0]) - (phi - phi[0])
    if np.abs(gap).max() < 1e-3:
        break
assert np.abs(gap).max() < 1e-3
assert np.diff(history).min() > -1e-6

# ---- error formula against repeated experiments ----
replicas = 300
cov_exact, _ = covariance(N, lnc, p_exact, ref)
predicted_sd = kT * np.sqrt(cov_exact[top, top])
limit_barrier = kT * (limit_lnp[ref] - limit_lnp[top])
independent, correlated = [], []
memory = 0.6                       # probability of repeating the last value
inefficiency = (1 + memory) / (1 - memory)
cdf = np.cumsum(biased, axis=1)
cdf[:, -1] = 1.0
flat_cdf = (cdf + np.arange(K)[:, None]).ravel()
for _ in range(replicas):
    data = np.array([rng.multinomial(samples, q / q.sum())
                     for q in biased]).astype(float)
    u, _phi = solve_wham(data, lnc, limit_phi)
    independent.append(kT * (u[ref] - u[top]))
    fresh = rng.random((K, samples)) + np.arange(K)[:, None]
    renew = rng.random((K, samples)) >= memory
    source = np.maximum.accumulate(
        np.where(renew, np.arange(samples), 0), axis=1)
    chain = np.take_along_axis(fresh, source, axis=1)
    index = np.searchsorted(flat_cdf, chain.ravel(), side='right')
    index = np.minimum(index, K * M - 1)
    data = np.bincount(index, minlength=K * M).reshape(K, M).astype(float)
    data_N_ok = np.all(data.sum(axis=1) == samples)
    assert data_N_ok
    u, _phi = solve_wham(data, lnc, limit_phi)
    correlated.append(kT * (u[ref] - u[top]))
sd_independent = np.std(independent, ddof=1)
sd_correlated = np.std(correlated, ddof=1)
assert abs(sd_independent / predicted_sd - 1) < 0.15
assert abs(sd_correlated / (predicted_sd * inefficiency**0.5) - 1) < 0.15
assert abs(np.mean(independent) - limit_barrier) \
    < 5 * predicted_sd / replicas**0.5

# ---- finite bins: the large-data error falls as the square of the width ----
spreads = []
for h in (bin_width, bin_width / 2):
    m, lc, p, q, _phi = binned_model(h)
    u, _phi = solve_wham(samples * q, lc)
    inside = (m > 2.0) & (m < 3.6)
    spreads.append(kT * np.ptp((u - np.log(p))[inside]))
bin_ratio = spreads[0] / spreads[1]
assert 3 < bin_ratio < 5
exact_bin_barrier = kT * np.log(p_exact[ref] / p_exact[top])
bin_error = limit_barrier - exact_bin_barrier

# ---- fewer windows, same total number of samples ----
wide_sd = []
for stride in (2, 3):
    chosen = lnc[::stride]
    share_N = np.full(len(chosen), N.sum() / len(chosen))
    wide_cov, _ = covariance(share_N, chosen, p_exact, ref)
    wide_sd.append(kT * np.sqrt(wide_cov[top, top]))
assert predicted_sd < wide_sd[0] < wide_sd[1]


# ---- hidden orientation frozen during sampling ----
def frozen_fraction(z):
    """Share of one of two orientations; the other costs 0.3 eV at the top."""
    extra = 0.30 * np.clip((3.5 - z) / 0.5, 0, 1)
    return 1 / (1 + np.exp(-extra / kT))


_, _, _, frozen_q, _ = binned_model(bin_width, frozen_fraction)
frozen_lnp, _ = solve_wham(samples * frozen_q, lnc)
frozen_shift = kT * (frozen_lnp[ref] - frozen_lnp[top]) - limit_barrier
assert abs(frozen_shift + kT * np.log(2)) < 0.001

# ---- other neglected effects ----
mass_u = 160.0
curvature = (height * (12 * x_stationary[1]**2 - 4)) / half_distance**2
omega = np.sqrt(-curvature * const.e * 1e20 / (mass_u * const.atomic_mass))
quantum = const.hbar * omega / const.e
ratio = quantum / kT
wigner = 1 + ratio**2 / 24
assert abs(wigner - (ratio / 2) / np.sin(ratio / 2)) < 1e-4
entropy_kB, warming = -5.0, 50.0
thermal_shift = -entropy_kB * kB * warming
desorption = 0.60
branching = np.exp((true_barrier - desorption) / kT)

barrier = kT * (lnp[ref] - lnp[top])
reaction = kT * (lnp[ref] - lnp[chem])
print("SMALL CASE: counts window 1:", small_counts[0], "window 2:",
      small_counts[1])
print("bias factors window 1:", small_c[0], "window 2:", small_c[1])
print("WHAM p:", np.round(small_p, 5), " direct maximum:",
      np.round(direct_p, 5))
print("Z_1, Z_2:", np.round(np.exp(-small_phi), 5))
print(f"MAIN CASE: T = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"quartic height {height:.2f} eV, tilt {tilt:.2f} eV")
print(f"half distance {half_distance:.2f} A, middle {middle:.2f} A")
print(f"range {z_low:.2f} to {z_high:.2f} A, bin {bin_width:.2f} A, {M} bins")
print(f"{K} windows, centres {centres[0]:.2f} to {centres[-1]:.2f} A, "
      f"spacing {centres[1] - centres[0]:.2f} A")
print(f"spring {spring:.1f} eV/A^2, {samples} samples per window, "
      f"{int(N.sum())} in all")
print(f"chemisorbed minimum {z_chem:.3f} A, barrier top {z_top:.3f} A, "
      f"weakly held minimum {z_phys:.3f} A")
print(f"model barrier {true_barrier:.4f} eV, reaction {true_reaction:.4f} eV")
print("profile relative to weakly held bin: z (A), WHAM, error, exact (eV)")
for l in (chem, chem + 20, top, top + 18):
    exact = kT * np.log(p_exact[ref] / p_exact[l])
    print(f"  {mid[l]:.2f}  {kT * (lnp[ref] - lnp[l]):8.4f}  "
          f"{kT * sd[l]:.4f}  {exact:8.4f}")
print(f"reference bin centre {mid[ref]:.2f} A")
print(f"counts in barrier bin {counts[:, top].sum():.0f}, "
      f"in reference bin {counts[:, ref].sum():.0f}")
print("window free energies: centre (A), WHAM, error, quadrature (eV)")
for k in (3, 11, 19):
    print(f"  {centres[k]:.2f}  {kT * phi[k]:.4f}  {kT * phi_sd[k]:.4f}  "
          f"{kT * phi_exact[k]:.4f}")
print(f"WHAM barrier {barrier:.4f} eV = "
      f"{barrier * const.e * const.N_A / 1000:.2f} kJ/mol")
print(f"WHAM reaction free energy {reaction:.4f} eV = "
      f"{reaction * const.e * const.N_A / 1000:.2f} kJ/mol")
print(f"barrier bin centre in nm: {mid[top] / 10:.3f} nm")
print(f"unbiased equilibrium run, same total: expected barrier-bin count "
      f"{N.sum() * p_exact[top]:.2e}")
print(f"self-consistent sweeps to 0.001 kT: {sweeps}")
print(f"barrier sd: formula {predicted_sd:.5f} eV, {replicas} repeats "
      f"{sd_independent:.5f} eV")
print(f"correlated data: repeat probability {memory:.1f}, "
      f"inefficiency {inefficiency:.1f}")
print(f"correlated sd: formula {predicted_sd * inefficiency**0.5:.5f} eV, "
      f"repeats {sd_correlated:.5f} eV")
print(f"bin-width error of barrier {bin_error:.6f} eV")
print(f"bin-width error spread {spreads[0]:.6f} eV, half width "
      f"{spreads[1]:.6f} eV, ratio {bin_ratio:.2f}")
print(f"barrier sd, same total samples: spacing 0.2 A {wide_sd[0]:.5f} eV, "
      f"0.3 A {wide_sd[1]:.5f} eV")
print(f"frozen orientation shifts barrier by {frozen_shift:.4f} eV; "
      f"kT ln 2 = {kT * np.log(2):.4f} eV")
print(f"moving mass {mass_u:.0f} u, barrier curvature {curvature:.3f} eV/A^2")
print(f"barrier quantum {quantum:.5f} eV, Wigner factor {wigner:.5f}")
print(f"assumed activation entropy {entropy_kB:.0f} kB, warming "
      f"{warming:.0f} K: barrier change {thermal_shift:.4f} eV")
print(f"assumed desorption energy {desorption:.2f} eV: desorption/reaction "
      f"{branching:.3f} at equal prefactors")
print("success")
```

Running it gives:

```
SMALL CASE: counts window 1: [70. 25.  5.] window 2: [10. 30. 60.]
bias factors window 1: [1.  0.5 0.1] window 2: [0.1 0.5 1. ]
WHAM p: [0.4251 0.2904 0.2845]  direct maximum: [0.4251 0.2904 0.2845]
Z_1, Z_2: [0.59875 0.47221]
MAIN CASE: T = 500 K, kT = 0.04309 eV
quartic height 0.70 eV, tilt 0.20 eV
half distance 0.80 A, middle 2.80 A
range 1.60 to 4.00 A, bin 0.02 A, 120 bins
23 windows, centres 1.70 to 3.90 A, spacing 0.10 A
spring 15.0 eV/A^2, 2000 samples per window, 46000 in all
chemisorbed minimum 1.973 A, barrier top 2.857 A, weakly held minimum 3.570 A
model barrier 0.5109 eV, reaction -0.3997 eV
profile relative to weakly held bin: z (A), WHAM, error, exact (eV)
  1.97   -0.3952  0.0075   -0.3997
  2.37    0.0531  0.0067    0.0491
  2.85    0.5147  0.0056    0.5105
  3.21    0.2899  0.0043    0.2862
reference bin centre 3.57 A
counts in barrier bin 259, in reference bin 608
window free energies: centre (A), WHAM, error, quadrature (eV)
  2.00  0.0222  0.0003  0.0222
  2.80  0.8969  0.0049  0.9031
  3.60  0.4155  0.0071  0.4216
WHAM barrier 0.5147 eV = 49.66 kJ/mol
WHAM reaction free energy -0.3952 eV = -38.13 kJ/mol
barrier bin centre in nm: 0.285 nm
unbiased equilibrium run, same total: expected barrier-bin count 3.62e-06
self-consistent sweeps to 0.001 kT: 1839
barrier sd: formula 0.00560 eV, 300 repeats 0.00555 eV
correlated data: repeat probability 0.6, inefficiency 4.0
correlated sd: formula 0.01120 eV, repeats 0.01199 eV
bin-width error of barrier -0.000045 eV
bin-width error spread 0.001028 eV, half width 0.000258 eV, ratio 3.98
barrier sd, same total samples: spacing 0.2 A 0.00670 eV, 0.3 A 0.01517 eV
frozen orientation shifts barrier by -0.0298 eV; kT ln 2 = 0.0299 eV
moving mass 160 u, barrier curvature -4.307 eV/A^2
barrier quantum 0.01061 eV, Wigner factor 1.00253
assumed activation entropy -5 kB, warming 50 K: barrier change 0.0215 eV
assumed desorption energy 0.60 eV: desorption/reaction 0.126 at equal prefactors
success
```
